# Equivalent Oxide Thickness Added by a Depleted Polysilicon Gate

## Problem

An n-type polysilicon gate lies on SiO2. Its donors are uniform and fully active, with density $N=10^{20}$ cm$^{-3}$. The gate is biased positive, so that the oxide field $E_{ox}=5$ MV/cm points from the gate into the oxide and drives electrons away from the interface. Take relative permittivities 3.9 for SiO2 and 11.7 for silicon, and neglect charge at the interface.

(a) Treat the gate as fully depleted down to a sharp edge. Find the depletion width and the band bending.

(b) Show that, in this approximation, the gate adds about 0.36 nm to the equivalent oxide thickness measured by small-signal capacitance. Find the resulting loss of capacitance for an oxide 2.0 nm thick.

(c) Replace the sharp edge by a classical electron gas in local equilibrium. When does the result of (b) hold, and what replaces it at low field?

(d) Electrons are waves, and their density vanishes at a hard wall. Find how this enters the capacitance, and judge the result of (b) accordingly.

(e) Compare the model with a real gate stack.

## Solution

### Conventions

Let $z$ run from the oxide interface into the gate, and let $\phi(z)$ be the electrostatic potential. The symbols $\varepsilon_{ox}$ and $\varepsilon_s$ are absolute permittivities, $q$ is the positive elementary charge and $n$ is the electron density. Holes are neglected. Poisson's equation in the gate is

$$
\varepsilon_s\phi''=-q(N-n).
$$

The displacement has magnitude $D=\varepsilon_{ox}E_{ox}$ and points towards negative $z$. With no interface charge it is continuous, so $-\varepsilon_s\phi'(0)=-D$, or

$$
\phi'(0)=\frac{D}{\varepsilon_s}.
$$

The potential therefore rises into the gate. The band bending $\psi=\phi_b-\phi(0)$, with $\phi_b$ the potential in the neutral bulk, is positive in ordinary depletion.

### (a) Width and band bending

Set $n=0$ for $0<z<W$, and $n=N$ beyond $W$. The field vanishes at the edge, so one integration of Poisson's equation with $\phi'(W)=0$ gives

$$
\phi'(z)=\frac{qN}{\varepsilon_s}(W-z).
$$

At $z=0$ this must equal $D/\varepsilon_s$. Hence

$$
W=\frac{D}{qN}=\frac{\varepsilon_{ox}E_{ox}}{qN}.
$$

The exposed donor charge per area, $qNW$, is the charge on which the oxide field begins. A second integration gives

$$
\psi=\int_0^W\phi'\,dz=\frac{qNW^2}{2\varepsilon_s}
=\frac{D^2}{2\varepsilon_s qN}.
$$

For the given field, $D=1.727$ μC/cm², and

$$
W=\frac{1.727\times10^{-6}\ \text{C/cm}^2}
{(1.602\times10^{-19}\ \text{C})(10^{20}\ \text{cm}^{-3})}
=1.078\times10^{-7}\ \text{cm}=1.078\ \text{nm}.
$$

The field in the silicon at the interface is $5\times3.9/11.7=1.667$ MV/cm. It falls linearly to zero, so the band bending is half the product of this field and the width:

$$
\psi=\tfrac12(1.667\times10^6\ \text{V/cm})
(1.078\times10^{-7}\ \text{cm})=0.090\ \text{V}.
$$

This is far below silicon's band gap, roughly 1.1 eV. The valence band edge at the interface therefore stays about 1 eV below the Fermi level, and holes in the gate can be neglected.

### (b) The thickness seen by capacitance

The voltage across the structure is the sum of a constant, the substrate's band bending $\psi_{sub}$, the oxide drop and the gate's band bending:

$$
V=V_0+\psi_{sub}(D)+\frac{D\,t_{ox}}{\varepsilon_{ox}}+\psi(D).
$$

The gate charge per area is $D$. The small-signal capacitance per area is $C=dD/dV$, so

$$
\frac1C=\frac{dV}{dD}
=\frac{d\psi_{sub}}{dD}+\frac{t_{ox}}{\varepsilon_{ox}}+\frac{d\psi}{dD}.
$$

These are capacitors in series. Multiplication by $\varepsilon_{ox}$ turns each term into an equivalent oxide thickness. The gate's share is

$$
\Delta t=\varepsilon_{ox}\frac{d\psi}{dD}.
$$

Differentiating the band bending found in (a) gives

$$
\frac{d\psi}{dD}=\frac{D}{\varepsilon_s qN}=\frac{W}{\varepsilon_s},
$$

and therefore

$$
\Delta t=\frac{\varepsilon_{ox}}{\varepsilon_s}W
=\frac{\varepsilon_{ox}^2E_{ox}}{\varepsilon_s qN}.
$$

Numerically,

$$
\Delta t=\frac{3.9}{11.7}(1.078\ \text{nm})=0.359\ \text{nm},
$$

or about 3.6 Å. This is the result to be shown.

The whole width $W$ appears because a small increase of $D$ exposes new donors at the depletion edge, a distance $W$ from the oxide. The static ratio $\psi/E_{ox}$ answers a different question. Since $\psi$ is proportional to $D^2$, its derivative is $2\psi/D$, and

$$
\frac{\psi}{E_{ox}}=\frac{\varepsilon_{ox}\psi}{D}=\frac{\Delta t}{2}=0.18\ \text{nm}.
$$

This ratio gives the voltage lost in the gate; the capacitance requires the derivative.

With the substrate term set aside, a 2.0 nm oxide has $C_{ox}=1.727$ μF/cm². With gate depletion the capacitance is

$$
C=C_{ox}\frac{2.000}{2.000+0.359}=1.464\ \text{μF/cm}^2,
$$

a loss of 15.2% relative to $C_{ox}$. The oxide field is held fixed in this comparison. At fixed total voltage the field would also change.

The sharp edge can be approached without being imposed. Give the electrons a Boltzmann distribution at 30 K, purely as a mathematical limit, and solve Poisson's equation numerically at displacements 2% below and above $D$. The voltage difference divided by the charge difference gives an added thickness of 0.3592 nm, in agreement with the formula.

### (c) A classical gas with a soft edge

Multiply Poisson's equation by $\phi'$ and integrate from the interface to the bulk, where $\phi'=0$. The left side is

$$
\varepsilon_s\int\phi''\phi'\,dz
=-\frac{\varepsilon_s}{2}\phi'(0)^2=-\frac{D^2}{2\varepsilon_s}.
$$

Changing the sign of both sides,

$$
\frac{D^2}{2\varepsilon_s}=q\int(N-n)\phi'\,dz
=qN\psi-\int qn\phi'\,dz.
$$

An electron feels the force $q\phi'$ towards the bulk. In equilibrium a pressure gradient balances it, $dp/dz=qn\phi'$. The last integral is thus the difference between the bulk pressure $p_b$ and the surface pressure $p_s$:

$$
\frac{D^2}{2\varepsilon_s}=qN\psi-p_b+p_s.
$$

In a local classical description, with Fermi-Dirac occupation allowed, pressure and density depend on the local potential alone and $dp=qn\,d\phi$. The bulk is unchanged when the bias is varied, so $d\phi(0)=-d\psi$ and $dp_s=-qn_s\,d\psi$, where $n_s$ is the surface density. Differentiating the force balance gives

$$
\frac{D}{\varepsilon_s}dD=q(N-n_s)\,d\psi,
$$

and hence

$$
\Delta t=\frac{\varepsilon_{ox}}{\varepsilon_s}\frac{W}{1-n_s/N}.
$$

Within this description, full depletion requires $n_s\ll N$. The electrons left at the surface reduce the net charge there, and the same change of $D$ then needs a larger change of potential.

At 300 K the bulk Fermi level lies 0.065 eV above the conduction band edge, so Fermi-Dirac statistics are needed. They give $n_s/N=0.0212$, and

$$
\Delta t=\frac{0.3592\ \text{nm}}{1-0.0212}=0.367\ \text{nm}.
$$

A direct numerical solution of Poisson's equation, differentiated with respect to $D$, also gives 0.367 nm. The correction is about 2%. At 398 K, with field and doping held fixed, the value is 0.3745 nm, another 2% higher. The band bending departs much further from its full-depletion value: already at 300 K it is 0.131 V instead of 0.090 V. By the force balance, the whole of this excess is $(p_b-p_s)/(qN)$. The pressure difference hardly varies with bias once the surface is depleted, and so has little effect on the derivative.

At low field the situation is reversed. Let $\delta\phi=\phi-\phi_b$ be small and expand $n\simeq N+n'\delta\phi$, where $n'=dn/d\phi$ in the bulk. Poisson's equation becomes

$$
\delta\phi''=\frac{qn'}{\varepsilon_s}\delta\phi
=\frac{\delta\phi}{\lambda^2},\qquad
\lambda=\sqrt{\frac{\varepsilon_s}{qn'}}.
$$

The solution that vanishes in the bulk is $\delta\phi=-\psi e^{-z/\lambda}$. Its slope at the interface gives $D=\varepsilon_s\psi/\lambda$, so

$$
\Delta t\to\frac{\varepsilon_{ox}}{\varepsilon_s}\lambda
\qquad(E_{ox}\to0).
$$

The classical thickness tends to a screening length scaled by the permittivities, and does not vanish with the field as the depletion formula does. At 1 MV/cm the depletion formula gives 0.072 nm, while the Fermi-Dirac calculation gives 0.215 nm, three times as much. The formula should not be extrapolated to such fields at this doping.

### (d) Electrons as waves

Consider one subband with a real wave function $\chi_j(z)$, energy $\epsilon_j$ and mass $m_j$ normal to the surface. With potential energy $U=-q\phi$ it obeys

$$
-\frac{\hbar^2}{2m_j}\chi_j''+U\chi_j=\epsilon_j\chi_j.
$$

Define

$$
\Pi_j=\frac{\hbar^2}{2m_j}\chi_j'^2+(\epsilon_j-U)\chi_j^2.
$$

Its derivative is

$$
\Pi_j'=\frac{\hbar^2}{m_j}\chi_j'\chi_j''
+2(\epsilon_j-U)\chi_j\chi_j'-U'\chi_j^2.
$$

The wave equation gives $\hbar^2\chi_j''/m_j=-2(\epsilon_j-U)\chi_j$, so the first two terms cancel. What remains is $\Pi_j'=-U'\chi_j^2=q\phi'\chi_j^2$. Multiply by the number of electrons per area in the subband, $N_j$, and sum. With $p=\sum_jN_j\Pi_j$ and $n=\sum_jN_j\chi_j^2$,

$$
\frac{dp}{dz}=qn\phi'.
$$

This is the same force balance as before. In the bulk, a standing wave $\chi=A\sin(kz+\delta)$ has $\Pi=\hbar^2k^2A^2/2m$. Its mean density is $A^2/2$, so $\Pi$ is that density times $\hbar^2k^2/m$, the momentum flux that makes up the ordinary pressure. At a hard wall $\chi_j=0$, and the pressure there is

$$
p_w=\sum_jN_j\frac{\hbar^2}{2m_j}\chi_j'(0)^2.
$$

The density vanishes at the wall, but the pressure does not. Replacing $p_s$ by $p_w$ and differentiating the force balance at fixed bulk pressure,

$$
\frac{D}{\varepsilon_s}=qN\frac{d\psi}{dD}+\frac{dp_w}{dD}.
$$

Solving for $d\psi/dD$ and multiplying by $\varepsilon_{ox}$,

$$
\Delta t=\frac{\varepsilon_{ox}}{\varepsilon_s}
\left(W-\frac{\varepsilon_s}{qN}\frac{dp_w}{dD}\right).
$$

For a uniform donor background, the quantum correction to the full-depletion thickness is thus set by how fast the wall pressure changes with bias. If the depletion layer is thick enough to keep the wave functions off the wall, $p_w$ and its derivative become negligible and the result of (b) returns.

The present layer is not that thick. A self-consistent solution of the Schrödinger and Poisson equations was made for a (100) surface at 300 K, in a slab 12 nm thick with hard walls. It uses two valleys with normal mass 0.916 and four with normal mass 0.19, in units of the electron mass. The voltage derivative gives

$$
\Delta t=0.503\ \text{nm},
$$

40% above the full-depletion value. The wall-pressure formula, evaluated from the computed subbands, gives the same 0.503 nm. Since this exceeds the full-depletion value, $dp_w/dD$ is negative: a stronger depleting field lowers the pressure on the wall.

The band bending is 0.086 V, close to the full-depletion value of 0.090 V. By the force balance, the wall pressure is then close to the bulk pressure, about 9% above it. The nearly unchanged band bending conceals a large change in its derivative, and the derivative is what capacitance measures.

The figure of 0.36 nm is therefore the full-depletion estimate. The small classical correction in (c) does not establish its accuracy, because the wave nature of the electrons has a much larger effect. The value 0.503 nm is itself a model result. Replacing the hard wall by a 3.1 eV barrier, with an oxide mass of 0.4 electron masses, lowers it to about 0.48 nm. Polysilicon grains also have several orientations: with hard walls, (111) and (110) surfaces both give about 0.54 nm. Exchange and correlation among the electrons are left out.

The classical low-field value in (c) needs the same caution. At 1 MV/cm the hard-wall model for a (100) surface gives about 0.40 nm, nearly twice the classical 0.215 nm.

### (e) The real gate stack

A 2 nm oxide under a heavily doped polysilicon gate is roughly the stack of an older silicon logic transistor, and the assumed doping is of a realistic order. The chosen field puts 1.0 V across the oxide. It is half of a rough breakdown field of 10 MV/cm, high but not out of range.

The assumption of uniform, fully active donors can fail in a real gate. If the active density near the oxide is half the assumed value, the full-depletion formula gives 0.72 nm at the same field, twice its original result. The hard-wall model of (d) for a (100) surface, with the active density halved throughout the gate, gives about 0.79 nm instead of 0.503 nm, a smaller relative change. Segregation of dopants and grain boundaries can change the local density; they are not modelled here, nor is band-gap narrowing. The donors are also discrete. Their mean spacing, $N^{-1/3}=2.15$ nm, is twice the depletion width, so the smooth charge layer is an average over the gate area.

Direct tunnelling can disturb the measurement. Take a rough barrier $\Phi=3.1$ V and an oxide mass $m_{ox}$ of 0.4 electron masses. For an electron entering from the silicon channel, the tunnelling exponent is

$$
S=\frac2\hbar\int_0^{t_{ox}}
\sqrt{2m_{ox}q(\Phi-E_{ox}x)}\,dx=20.9.
$$

Multiplying the channel charge $D$ by $e^{-S}$ and by the rate at which an electron in a triangular well strikes the oxide gives a current of order 0.08 A/cm². Its derivative with respect to oxide voltage is about 0.29 S/cm². At 1 MHz the capacitive admittance is

$$
2\pi(10^6\ \text{s}^{-1})(1.464\times10^{-6}\ \text{F/cm}^2)
=9.2\ \text{S/cm}^2.
$$

The ratio is about 0.03. This exponent is measured from the band edge; starting it at the lowest level of the triangular well, about 0.25 eV higher, raises the ratio to about 0.09 if that shift is held fixed, and to about 0.11 when the rise of the level with field is included in the derivative. In these rough estimates leakage is the smaller part of the admittance, but not always a negligible one. The ratio grows at lower frequency, because the conductance stays fixed while the capacitive term falls.

A measured capacitance also contains the substrate term set aside in (b). That term must be modelled before a difference between measured and physical oxide thickness is assigned to the gate.

## Table of computed values

```
Active donor density: 1e+20 cm^-3
Oxide field: 5 MV/cm
Relative permittivity of SiO2: 3.9
Relative permittivity of silicon: 11.7
Oxide thickness: 2 nm
Temperature: 300 K
Displacement: 1.727 uC/cm2
Field in silicon at interface: 1.667 MV/cm
Depletion width: 1.078 nm
Full-depletion band bending: 0.0898 V
Full-depletion added EOT: 0.3592 nm
Full-depletion added EOT: 3.592 angstrom
Static voltage/field thickness: 0.1796 nm
Cold numerical added EOT: 0.3592 nm
Oxide capacitance: 1.727 uF/cm2
Oxide plus gate capacitance: 1.464 uF/cm2
Capacitance loss: 15.2 %
Debye length: 0.409 nm
Effective density of states: 2.74e+19 cm^-3
Bulk Fermi level above band edge: 0.0653 eV
Fermi-Dirac band bending: 0.131 V
Surface electron fraction: 0.0212
Fermi-Dirac added EOT, first integral: 0.367 nm
Fermi-Dirac added EOT, Poisson grid: 0.367 nm
Higher temperature: 398 K
Fermi-Dirac added EOT at higher temperature: 0.3745 nm
Quantum hard-wall added EOT: 0.503 nm
Quantum EOT from wall pressure: 0.503 nm
Quantum change from full depletion: 40 %
Quantum band bending: 0.0861 V
Half-doping full-depletion EOT: 0.7184 nm
Low test field: 1 MV/cm
Low-field full-depletion EOT: 0.0718 nm
Low-field Fermi-Dirac EOT: 0.215 nm
Mean donor spacing N^(-1/3): 2.15 nm
Rough tunnelling barrier: 3.1 eV
Rough oxide mass / electron mass: 0.4
WKB exponent: 20.9
Rough tunnelling current: 0.078 A/cm2
Rough tunnelling conductance: 0.29 S/cm2
Measurement frequency: 1 MHz
Rough conductance / capacitive admittance: 0.032
Rough breakdown field: 10 MV/cm
Oxide field / rough breakdown field: 0.5
```
